\section*{Open Hatano-Nelson chain: real spectrum, ill-conditioned eigenvectors, complex numerical output}

\section*{Question}

I am working on the Hatano--Nelson chain with $N$ sites and open ends. A particle hops to the right with amplitude $t_R$ and to the left with amplitude $t_L$, so the nonzero matrix elements are
\[
H_{n+1,n}=t_R,\qquad H_{n,n+1}=t_L,\qquad n=1,\dots,N-1 .
\]
The exercise asks me to show that all eigenvalues are real, to show that the conditioning of the eigenvectors grows as $(t_R/t_L)^{N/2}$, and to find the length at which a double-precision eigenvalue routine starts to return complex values.

I took $t_R=1$ and $t_L=1/2$. At $N=60$ a general eigenvalue routine gives real numbers. At $N=120$ it gives complex ones, with imaginary parts up to about $0.04$. That is far above $10^{-16}$, so I doubted the claim that the spectrum is real. If it is real, how can rounding do this much damage, and can the length be predicted? I also don't see which condition number is meant, since eigenvectors can be normalized in any way I like.

\section*{Answer}

The spectrum is real, and the imaginary parts come from rounding. Your doubt about normalization is justified: the exponential rate does not depend on the usual choices, but the prefactor does. The failure length depends on the rounding errors of the routine, so it can be estimated but not fixed by $t_R$, $t_L$ and the precision alone. I assume $t_R>t_L>0$ and $N\ge2$, and use the 2-norm throughout.

\subsection*{Why the eigenvalues are real}

Define
\[
r=\sqrt{t_R/t_L}>1,\qquad t=\sqrt{t_Rt_L},\qquad S=\mathrm{diag}(r,r^2,\dots,r^N).
\]
The similarity transformation $H_0=S^{-1}HS$ multiplies the element $(i,j)$ by $r^{j-i}$. Hence
\begin{align}
(H_0)_{n+1,n}&=r^{-1}t_R=\sqrt{t_L/t_R}\;t_R=t,\\
(H_0)_{n,n+1}&=r\,t_L=\sqrt{t_R/t_L}\;t_L=t .
\end{align}
$H_0$ is real and symmetric, and it has the same eigenvalues as $H$, which are therefore real.

To find them, try $u(n)=\sin n\theta$. In the bulk
\[
t[\sin(n-1)\theta+\sin(n+1)\theta]=2t\cos\theta\,\sin n\theta .
\]
The open ends require $u(0)=0$, which holds, and $u(N+1)=0$, which gives $\theta_k=k\pi/(N+1)$. Thus
\begin{equation}
E_k=2t\cos\theta_k,\qquad k=1,\dots,N. \label{levels}
\end{equation}
The cosine is strictly decreasing on $(0,\pi)$, so these are $N$ distinct values and the list is complete. For the normalization,
\[
\sum_{n=0}^{N}\sin^2n\theta_k=\frac{N+1}{2}-\frac12\,\mathrm{Re}\sum_{n=0}^{N}e^{2in\theta_k}=\frac{N+1}{2},
\]
because the geometric sum vanishes when $e^{2i(N+1)\theta_k}=1$ and $e^{2i\theta_k}\ne1$. The orthonormal vectors are $u_k(n)=\sqrt{2/(N+1)}\,\sin n\theta_k$.

The right eigenvectors of $H$ are $x_k=Su_k$, with components $r^nu_k(n)$. When $N\ln r\gg1$ the factor $r^n$ dominates the sine and they all pile up near the right end, which is the non-Hermitian skin effect. The left eigenvectors are $y_k=S^{-1}u_k$, which then pile up near the left end.

Open ends matter here. On a ring, with $H_{1,N}=t_R$ and $H_{N,1}=t_L$ added for $N\ge3$, plane waves $e^{ikn}$ give
\[
E=t_Re^{-ik}+t_Le^{ik}=(t_R+t_L)\cos k-i(t_R-t_L)\sin k,
\]
which is complex for general $k$. A bond from site $N$ back to site $1$ can therefore destroy the real spectrum. Rounding errors can supply a very weak bond of this kind.

\subsection*{Which condition number grows, and how fast}

The condition number of an eigenvector matrix $V$ is $\mathrm{cond}(V)=\|V\|\,\|V^{-1}\|$. Take first $V=SU$, where $U$ has the columns $u_k$. An orthogonal factor does not change the norm, so
\begin{equation}
\mathrm{cond}(SU)=\|S\|\,\|S^{-1}\|=r^N r^{-1}=r^{N-1}=\left(\frac{t_R}{t_L}\right)^{(N-1)/2}. \label{cond}
\end{equation}
This is the growth law in your exercise, up to the constant factor $1/r$.

Now rescale the columns: $V=SUD$ with $D=\mathrm{diag}(d_k)$. Column $k$ of $V$ is $d_kx_k$, and row $k$ of $V^{-1}$ is $y_k^T/d_k$. The norm of a matrix is at least that of any of its columns or rows, so for every scaling
\begin{equation}
\mathrm{cond}(V)\ge\kappa_k,\qquad \kappa_k=\|x_k\|\,\|y_k\|. \label{lower}
\end{equation}
The number $\kappa_k$ has a direct meaning. Since $y_k^Tx_k=u_k^Tu_k=1$, multiplying the first-order eigenvalue equation for $H+E$ by $y_k^T$ gives the shift $y_k^TEx_k$, whose magnitude is at most $\kappa_k\|E\|$.

To evaluate $\kappa_k$, use $u_k(N+1-n)^2=u_k(n)^2$. Replacing $n$ by $N+1-n$ in the sum for $\|x_k\|^2$ gives
\[
\|x_k\|^2=\sum_n r^{2n}u_k(n)^2=r^{2(N+1)}\sum_n r^{-2n}u_k(n)^2=r^{2(N+1)}\|y_k\|^2 .
\]
With $q=t_L/t_R=r^{-2}$ this means
\[
\kappa_k=r^{N+1}\|y_k\|^2=\frac{2r^{N+1}}{N+1}\sum_{n=0}^{N}q^n\sin^2n\theta_k .
\]
Write $\sin^2n\theta_k=(1-\cos2n\theta_k)/2$ and $c=\cos2\theta_k$. Because $e^{2i(N+1)\theta_k}=1$, both geometric sums contain the factor $1-q^{N+1}$:
\[
\sum_{n=0}^{N} q^n\sin^2n\theta_k=\frac{1-q^{N+1}}2\left[\frac1{1-q}-\frac{1-qc}{1-2qc+q^2}\right].
\]
Over the common denominator, the numerator in the bracket is
\[
1-2qc+q^2-(1-q)(1-qc)=q(1+q)(1-c)=2q(1+q)\sin^2\theta_k ,
\]
and therefore
\begin{equation}
\kappa_k=\frac{2r^{N+1}}{N+1}\,\frac{(1-q^{N+1})\,q(1+q)\sin^2\theta_k}{(1-q)(1-2q\cos2\theta_k+q^2)}. \label{kappa}
\end{equation}
The denominator factor equals $(1-q)^2+4q\sin^2\theta_k$, so $\kappa_k$ increases with $\sin^2\theta_k$ and is largest in mid-band. For long chains
\[
\max_k\kappa_k\simeq\frac{2r^{N+1}}{N+1}\,\frac{q}{1-q^2}.
\]
At a band edge $\sin^2\theta_1\simeq\pi^2/(N+1)^2$, and the prefactor falls as $N^{-3}$ instead of $N^{-1}$.

For unit columns there is also an upper bound. Here $d_k=1/\|x_k\|$. The Frobenius norm gives $\|V\|\le\sqrt N$, while $V^{-1}=D^{-1}U^TS^{-1}$ gives
\[
\|V^{-1}\|\le\max_k\|Su_k\|\;r^{-1}\le r^{N-1}.
\]
Together with \eqref{lower},
\begin{equation}
\max_k\kappa_k\le\mathrm{cond}(V_{\rm unit})\le\sqrt N\,r^{N-1}.
\end{equation}
Both sides have the exponential rate $(t_R/t_L)^{N/2}$. An unsuitable scaling can make $\mathrm{cond}(V)$ as large as one likes, so the upper bound needs a stated normalization.

For $t_R=1$, $t_L=1/2$, numerical diagonalization gives:
\begin{center}
\begin{tabular}{cccc}
$N$ & $r^{N-1}$ & $\max_k\kappa_k$ & $\mathrm{cond}(V_{\rm unit})$\\
20 & $724$ & $91.9$ & $742$\\
40 & $7.41\times10^5$ & $4.82\times10^4$ & $7.63\times10^5$
\end{tabular}
\end{center}
At $N=20$ the mid-band formula gives $(2/21)(2\times724)(2/3)\approx91.9$.

\subsection*{When a perturbation cannot produce complex values}

Let $E$ be a real perturbation and $\lambda$ an eigenvalue of $H+E$ that is not one of the $E_k$. After the similarity transformation, $(H_0+F)v=\lambda v$ with
\[
F=S^{-1}ES,\qquad \|F\|\le r^{N-1}\|E\| .
\]
Then $v=(\lambda-H_0)^{-1}Fv$. Taking norms, and using that $H_0$ is symmetric,
\begin{equation}
\min_k|\lambda-E_k|\le\|F\|\le r^{N-1}\|E\|. \label{bf}
\end{equation}
This is the Bauer--Fike bound. Every perturbed eigenvalue lies in a disc of this radius around some $E_k$.

Suppose the radius is less than half the smallest level spacing $g$. The discs are then disjoint. As $E$ is switched on continuously, no eigenvalue can jump between discs, so each disc keeps one. A real matrix has complex eigenvalues in conjugate pairs, and a disc centred on the real axis that contains one member also contains the other. Hence all eigenvalues stay real if
\begin{equation}
r^{N-1}\|E\|<g/2. \label{safe}
\end{equation}
From \eqref{levels},
\[
E_k-E_{k+1}=4t\sin\frac{(2k+1)\pi}{2(N+1)}\,\sin\frac{\pi}{2(N+1)} ,
\]
which is smallest at the band edges, where $g\simeq3\pi^2t/(N+1)^2$. Condition \eqref{safe} is sufficient, not necessary.

\subsection*{An exact threshold for one dangerous element}

The transformation gives $F_{ij}=r^{j-i}E_{ij}$, so the most amplified element is $(1,N)$. Put a real number $\delta$ there and nothing elsewhere.

Let $D_N=\det(\lambda-H)$. Expansion along the last row gives
\[
D_N=\lambda D_{N-1}-t^2D_{N-2},\qquad D_0=1,\quad D_1=\lambda .
\]
With $\lambda=2t\cos\theta$ the solution is $D_N=t^N\sin[(N+1)\theta]/\sin\theta$. The determinant is linear in the added element $-\delta$. Its cofactor is $(-1)^{N+1}$ times the minor without row $1$ and column $N$. That minor is upper triangular with $-t_R$ on its diagonal, so the added term is
\[
-\delta\,(-1)^{N+1}(-t_R)^{N-1}=-\delta\,t_R^{N-1}.
\]
The eigenvalue condition becomes
\begin{equation}
U_N\equiv\frac{\sin(N+1)\theta}{\sin\theta}=y,\qquad y=\frac{\delta\,t_R^{N-1}}{t^N}. \label{secular}
\end{equation}
$U_N$ is a polynomial of degree $N$ in $x=\cos\theta=\lambda/2t$.

At the $N+1$ angles $\theta_m'=(m+\tfrac12)\pi/(N+1)$, $m=0,\dots,N$, it equals $(-1)^m/\sin\theta_m'$, of magnitude at least one. If $|y|<1$, then $U_N-y$ alternates in sign at these points. It has $N$ real zeros, which are all its zeros. The spectrum is thus real for $|\delta|<\delta_c$, where $|y|=1$ gives
\begin{equation}
\delta_c=\frac{t^N}{t_R^{N-1}}=t\left(\frac{t_L}{t_R}\right)^{(N-1)/2}. \label{dc}
\end{equation}

For even $N$ this threshold is sharp for one sign of $\delta$. Let $\sigma=(-1)^{N/2}$ and $\theta=\pi/2-\varphi$, so that $x=\sin\varphi$. Since $\sin[(N+1)\pi/2]=\sigma$ and $\cos[(N+1)\pi/2]=0$,
\[
U_N=\sigma\,\frac{\cos(N+1)\varphi}{\cos\varphi}\simeq\sigma\left[1-\frac{N(N+2)}2x^2\right].
\]
Setting $y=\sigma(1+\eta)$ with small $\eta>0$ gives
\[
x\simeq\pm i\sqrt{\frac{2\eta}{N(N+2)}} .
\]
Two real levels meet at zero energy and leave the real axis. Since $y=\delta/\delta_c$, we have $\eta=|\delta|/\delta_c-1$, and $\lambda=2tx$ has imaginary part $2t\sqrt{2\eta/[N(N+2)]}$. Its scale is $t/N$, while $\delta$ is only of order $\delta_c=t/r^{N-1}$, so the imaginary part can be far larger than the perturbation. The square root makes the onset steep. For odd $N$, or the other sign, $\delta_c$ remains a safe value but need not be the point of collision.

In the symmetric frame the threshold reads $r^{N-1}\delta_c=t$: the amplified return bond is as strong as an ordinary bond. For your parameters at $N=20$, $\delta_c=0.7071/724\approx9.8\times10^{-4}$. Solving \eqref{dc} for the length gives
\begin{equation}
N_c(\delta)=1+\frac{2\ln(t/\delta)}{\ln(t_R/t_L)}. \label{length}
\end{equation}

Does this scale survive when every element is perturbed? I added independent Gaussian entries of standard deviation $d$ and diagonalized in the symmetric frame, with 20 samples at each length. At least half the samples were first complex at $N=24$ for $d=10^{-4}$ and at $N=50$ for $d=10^{-8}$. Formula \eqref{length} with $\delta=d$ gives $26.6$ and $53.2$. In these cases the corner formula sets the scale to within about three sites.

\subsection*{The length in double precision}

A backward stable QR routine returns eigenvalues of some nearby matrix $H+E$, with $\|E\|$ a modest multiple of $\varepsilon\|H\|$. Here $\varepsilon=2.22\times10^{-16}$ is the machine epsilon. $H$ is the sum of a right shift times $t_R$ and a left shift times $t_L$, so $\|H\|\le t_R+t_L$. As an order-of-magnitude choice take
\[
\delta=\varepsilon(t_R+t_L)=3.33\times10^{-16}.
\]
Then
\[
N_c=1+\frac{2\ln(0.7071/3.33\times10^{-16})}{\ln2}
=1+\frac{2\times35.29}{0.693}\approx103 .
\]

I ran a standard LAPACK-based routine in real arithmetic on every length from $2$ to $150$. Real arithmetic matters, because the conjugate-pair argument needs a real $E$: with $H$ stored as a complex array, small nonzero imaginary parts appear much earlier, about $5\times10^{-15}$ at $N=40$ and $3\times10^{-10}$ at $N=100$. The first complex output came at $N=103$, and every longer chain in the scan also gave complex output. Agreement to one site is partly luck: multiplying $\delta$ by ten moves the estimate by $2\ln10/\ln2\approx6.6$ sites.

The backward error can be gauged from a real Schur decomposition $H\approx ZTZ^T$. At $N=103$ the residual $\|H-ZTZ^T\|$ was $3.0\times10^{-14}$, about 90 times the $\delta$ used above. Taking it as $\|E\|$ at all lengths, condition \eqref{safe} promises real output up to $N=72$. This is well below $103$ for two reasons, since \eqref{safe} and \eqref{length} share the amplification $r^{N-1}$. The norm used here is 90 times $\delta$, which costs $2\ln90/\ln2\approx13$ sites. The amplified error is also compared with $g/2\approx t/360$ (at $N=72$) instead of $t$, which costs $2\ln360/\ln2\approx17$ sites.

Real output is not yet accurate output. The largest distance from a computed eigenvalue to the nearest exact level was:
\begin{center}
\begin{tabular}{ccc}
$N$ & largest distance & largest $|\mathrm{Im}\,E|$\\
60 & $4.3\times10^{-9}$ & 0\\
80 & $2.4\times10^{-6}$ & 0\\
100 & $3.0\times10^{-3}$ & 0\\
120 & $4.1\times10^{-2}$ & $3.7\times10^{-2}$
\end{tabular}
\end{center}
At $N=100$ most of the digits are gone although every value is real.

Two changes probe the logarithms in \eqref{length}. In single precision, $\varepsilon=1.19\times10^{-7}$, the first complex output came at $N=43$, against an estimate of $44.8$. Lower precision brings the failure forward by 60 sites, where \eqref{length} predicts 58. In double precision with $t_R=1.5$ and $t_L=1$, it came at $N=171$, against an estimate of $175$. As $t_R/t_L\to1$ the estimated length diverges, as it should for a symmetric matrix. For ratios near one, however, the corner is no longer the element with the lowest threshold: at $N=40$ a single element at $(2,39)$ gives complex values at $0.98\,\delta_c$ for $t_R/t_L=1.5$, and one at $(6,35)$ at $0.37\,\delta_c$ for $t_R/t_L=1.1$.

One result shows the limits of the estimate. For the transpose $H^T$, with your original parameters, the same routine first returned complex values at $N=177$. The transpose has the same eigenvalues, norm and $\kappa_k$, but its sensitive element is $(N,1)$ instead of $(1,N)$. A bound on $\|E\|$ alone cannot distinguish the two cases. The estimate \eqref{length} does not account for this difference. The value $103$ therefore belongs to this matrix orientation and this routine; another implementation may give a somewhat different length.

\subsection*{How to avoid the problem}

Do not give $H$ to a general eigenvalue routine. Form $H_0$ analytically, with $t=\sqrt{t_Rt_L}$ on both off-diagonals, and use a symmetric solver. Its eigenvalues are real by construction and have condition number one. At $N=150$ the largest error was $1.9\times10^{-15}$ in units of $t_R$. If you need the eigenvectors of $H$, multiply component $n$ of $u_k$ by $r^n$, or by $r^{-n}$ for the left ones.

The same cure works with real on-site energies, because a diagonal matrix commutes with $S$. The transformed matrix is still real and symmetric, and \eqref{cond} still holds with its orthogonal eigenvector matrix in place of $U$. This secures the eigenvalues, but the eigenvectors need care. On-site energies can localize a state near some site $n_0$, and an absolute rounding error in its small tail at site $n>n_0$ is then multiplied by $r^{n-n_0}$ relative to the peak. How much this spoils the vector depends on the solver, so check the residual $\|Hx-\lambda x\|/\|x\|$ of each rescaled vector. If $t_Rt_L<0$, then $r$ and $t$ are imaginary and the spectrum need not be real. Without on-site energies $H_0$ is $\pm i$ times the real symmetric chain with hopping $|t|$, so a symmetric solver still applies, and the eigenvalues $2t\cos\theta_k$ are imaginary, apart from a zero when $N$ is odd. With on-site energies $H_0$ is complex symmetric but not Hermitian, and a symmetric solver cannot be used. If $t_L=0$, $S$ does not exist: without on-site energies $H$ is strictly lower triangular, all its eigenvalues vanish, and it has a single independent eigenvector.
